# Shot noise in silicon film thickness, with the first smoothing correction: a numerical check

```python
"""
Result under test: independent arrivals give a film whose thickness, averaged
over a square of side L, has rms fluctuation sqrt(Omega*h)/L.
h: mean thickness (nm); L: side of the averaging square (nm);
Omega: volume per atom (nm3); N0: mean number of atoms in the square.
Neglected effects are sized too: paired arrivals, common flux error,
downhill smoothing (smoothing length ell), and wide atomic terraces.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.stats import binom, norm

rng = np.random.default_rng(12345)
h, L, Omega = 10.0, 10.0, 0.02
growth_rate = 0.1                      # nm/s, rough typical value
N0 = h * L**2 / Omega
shot_rms = np.sqrt(Omega * h) / L
assert abs(shot_rms - 0.045) < 0.0005

# Volume per atom from the crystal: eight atoms in the cubic cell
a = physical_constants["lattice parameter of silicon"][0] * 1e9
Omega_crystal = a**3 / 8
assert abs(Omega_crystal / Omega - 1) < 0.01

# Explicit sum over the binomial distribution, square inside 1 um x 1 um
p = L**2 / 1000.0**2
total_atoms = int(round(N0 / p))
k = np.arange(int(N0 - 2500), int(N0 + 2501))
weight = binom.pmf(k, total_atoms, p)
mean_k = np.sum(weight * k) / np.sum(weight)
std_k = np.sqrt(np.sum(weight * (k - mean_k)**2) / np.sum(weight))
assert abs(std_k * Omega / L**2 / shot_rms - 1) < 1e-3

# Throw atoms one by one on a periodic field of 24 x 24 squares,
# counted in cells of half the side; also let every atom hop at random
squares = 24
cells = 2 * squares
cell_side = L / 2
field = squares * L
hop_length = 5.0                      # nm, rms hop along each axis
chunks = 40
atoms_per_chunk = int(round(squares**2 * N0 / chunks))
landed = np.zeros(cells**2)
hopped = np.zeros(cells**2)


def square_counts(cell_counts):
    return cell_counts.reshape(squares, 2, squares, 2).sum(axis=(1, 3))


for chunk in range(chunks):
    x = rng.random(atoms_per_chunk) * field
    y = rng.random(atoms_per_chunk) * field
    index = (x / cell_side).astype(int) * cells + (y / cell_side).astype(int)
    landed += np.bincount(index, minlength=cells**2)
    x += hop_length * rng.standard_normal(atoms_per_chunk)
    y += hop_length * rng.standard_normal(atoms_per_chunk)
    ix = np.floor(x / cell_side).astype(int) % cells
    iy = np.floor(y / cell_side).astype(int) % cells
    hopped += np.bincount(ix * cells + iy, minlength=cells**2)
    if chunk == chunks // 4 - 1:
        quarter_rms = square_counts(landed).std(ddof=1) * Omega / L**2
thrown_rms = square_counts(landed).std(ddof=1) * Omega / L**2
hopped_rms = square_counts(hopped).std(ddof=1) * Omega / L**2
half_side_rms = landed.std(ddof=1) * Omega / cell_side**2
# 576 squares fix an rms to about 3 %; tolerance is four times that.
# The 2304 half-side cells fix it to about 1.5 %; tolerance there is 7 %
assert abs(thrown_rms / shot_rms - 1) < 0.12
assert abs(hopped_rms / shot_rms - 1) < 0.12
assert abs(quarter_rms / (shot_rms / 2) - 1) < 0.12
assert abs(half_side_rms / (2 * shot_rms) - 1) < 0.07

# Random loss: twice the arrivals, half of them stick
samples = 400000
stuck = rng.binomial(rng.poisson(2 * N0, samples), 0.5)
loss_rms = stuck.std() * Omega / L**2
assert abs(loss_rms / shot_rms - 1) < 0.01

# Two atoms per event at the same mean thickness
pair_rms = np.sqrt(2) * shot_rms
pair_sample = 2 * rng.poisson(N0 / 2, samples)
assert abs(pair_sample.std() * Omega / L**2 / pair_rms - 1) < 0.01

# Flux error common to all squares of one film, different for each run
flux_error = 0.01
common_rms = flux_error * h
run_total_rms = np.hypot(shot_rms, common_rms)
run_flux = 1 + flux_error * rng.standard_normal((4000, 1))
films = rng.poisson(N0 * run_flux, (4000, 100)) * Omega / L**2
within_film = np.sqrt(films.var(axis=1, ddof=1).mean())
assert abs(within_film / shot_rms - 1) < 0.02
assert abs(films.std() / run_total_rms - 1) < 0.06


def smoothing_ratio(ell):
    """rms with linear downhill smoothing divided by shot-noise rms."""
    x = np.linspace(-L / 2 - 7 * ell, L / 2 + 7 * ell, 6001)
    dx = x[1] - x[0]
    ages = (np.arange(200) + 0.5) / 200
    variance_ratio = []
    for age in ages:
        width = ell * np.sqrt(age)
        inside = norm.cdf((L/2 - x) / width) - norm.cdf((-L/2 - x) / width)
        variance_ratio.append((np.sum(inside**2) * dx / L)**2)
    return np.sqrt(np.mean(variance_ratio))


ells = [1.0, 3.0, 10.0]
ratios = [smoothing_ratio(ell) for ell in ells]

# Time-stepped noisy height field on 1 nm pixels, smoothing length 3 nm
steps, pixels, side = 40, 200, int(L)
diffusion = ells[1]**2 / 2 / steps
variances = []
for realization in range(8):
    z = np.zeros((pixels, pixels))
    for step in range(steps):
        z += Omega * rng.poisson(h / Omega / steps, z.shape)
        z += diffusion * (np.roll(z, 1, 0) + np.roll(z, -1, 0)
                          + np.roll(z, 1, 1) + np.roll(z, -1, 1) - 4 * z)
    n = pixels // side
    block_mean = z.reshape(n, side, n, side).mean(axis=(1, 3))
    variances.append(block_mean.var(ddof=1))
field_rms = np.sqrt(np.mean(variances))
# Sampling error about 1.3 %, plus the pixel and time-step error
assert abs(field_rms / (ratios[1] * shot_rms) - 1) < 0.06

# Layer-by-layer limit: terraces much wider than the square
layer = a / 4
layers = h / layer
theta = layers % 1
terrace_rms = layer * np.sqrt(theta * (1 - theta))
points = 2000                         # one period of 1000 nm, 0.5 nm apart
top = (np.arange(points) < theta * points) * layer
window = int(L / 0.5)
tiled = np.concatenate([top, top[:window - 1]])
sliding = np.convolve(tiled, np.ones(window) / window, mode="valid")
assert abs(sliding.std() / terrace_rms - 1) < 0.02
assert terrace_rms > shot_rms

print(f"mean thickness h = {h:.0f} nm")
print(f"side of square L = {L:.0f} nm")
print(f"atomic volume used = {Omega:.2f} nm3")
print(f"silicon lattice parameter = {a:.4f} nm")
print(f"atomic volume from lattice = {Omega_crystal:.5f} nm3")
print(f"growth rate (rough) = {growth_rate:.1f} nm/s")
print(f"deposition time = {h / growth_rate:.0f} s")
print(f"mean atoms in square = {N0:.0f}")
print(f"rms atom-number fluctuation = {np.sqrt(N0):.1f}")
print(f"SHOT-NOISE THICKNESS RMS = {shot_rms:.4f} nm")
print(f"same in picometres = {shot_rms * 1000:.1f} pm")
print(f"relative to thickness = {100 * shot_rms / h:.3f} %")
print(f"binomial sum, 1 um field: rms = {std_k * Omega / L**2:.4f} nm")
print(f"number of squares in thrown-atom test = {squares**2}")
print(f"thrown atoms: rms = {thrown_rms:.4f} nm")
print(f"random hop length per axis = {hop_length:.0f} nm")
print(f"thrown atoms after random hops: rms = {hopped_rms:.4f} nm")
print(f"thrown atoms, h = {h / 4:.1f} nm: rms = {quarter_rms:.4f} nm")
print(f"thrown atoms, L = {cell_side:.0f} nm: rms = {half_side_rms:.4f} nm")
print(f"half of arrivals lost, same h: rms = {loss_rms:.4f} nm")
print(f"two atoms per event: rms = {pair_rms:.4f} nm")
print(f"common flux error = {100 * flux_error:.0f} %")
print(f"common thickness error = {common_rms:.2f} nm")
print(f"total run-to-run rms = {run_total_rms:.4f} nm")
print(f"sampled rms within one film = {within_film:.4f} nm")
for ell, ratio in zip(ells, ratios):
    print(f"smoothing length {ell:.0f} nm: ratio = {ratio:.3f}, "
          f"rms = {ratio * shot_rms:.4f} nm")
print(f"height-field simulation, {ells[1]:.0f} nm: rms = {field_rms:.4f} nm")
print(f"(001) layer spacing = {layer:.4f} nm")
print(f"number of layers in film = {layers:.2f}")
print(f"filling of top layer = {theta:.2f}")
print(f"wide-terrace limit: rms = {terrace_rms:.4f} nm")
print(f"sliding window on terraces: rms = {sliding.std():.4f} nm")
print("every check passed")
```

Running it gives:

```
mean thickness h = 10 nm
side of square L = 10 nm
atomic volume used = 0.02 nm3
silicon lattice parameter = 0.5431 nm
atomic volume from lattice = 0.02002 nm3
growth rate (rough) = 0.1 nm/s
deposition time = 100 s
mean atoms in square = 50000
rms atom-number fluctuation = 223.6
SHOT-NOISE THICKNESS RMS = 0.0447 nm
same in picometres = 44.7 pm
relative to thickness = 0.447 %
binomial sum, 1 um field: rms = 0.0447 nm
number of squares in thrown-atom test = 576
thrown atoms: rms = 0.0429 nm
random hop length per axis = 5 nm
thrown atoms after random hops: rms = 0.0462 nm
thrown atoms, h = 2.5 nm: rms = 0.0220 nm
thrown atoms, L = 5 nm: rms = 0.0885 nm
half of arrivals lost, same h: rms = 0.0447 nm
two atoms per event: rms = 0.0632 nm
common flux error = 1 %
common thickness error = 0.10 nm
total run-to-run rms = 0.1095 nm
sampled rms within one film = 0.0447 nm
smoothing length 1 nm: ratio = 0.925, rms = 0.0414 nm
smoothing length 3 nm: ratio = 0.779, rms = 0.0348 nm
smoothing length 10 nm: ratio = 0.446, rms = 0.0199 nm
height-field simulation, 3 nm: rms = 0.0352 nm
(001) layer spacing = 0.1358 nm
number of layers in film = 73.65
filling of top layer = 0.65
wide-terrace limit: rms = 0.0647 nm
sliding window on terraces: rms = 0.0642 nm
every check passed
```
